# Permutation invariance of a neural-network potential for binary alloys: a numerical check

```python
# Behler-Parrinello model E = sum_i eps_{Z_i}(G_i); units eV, angstrom; species 0=A, 1=B.
# G_i = (radial over A, radial over B, angular over all neighbour pairs), cosine cutoff RC.
# Net: a0=G, z=W a+b, a=s(z), eps=v.a+c;  g_i = d eps/dG_i.  Under test:
#  permutation invariance, additivity, supercell scaling; F_k = -sum_i g_i.dG_i/dR_k;
#  L = 1/2 sum|F-Fref|^2, dL/dtheta = -sum_i d(g_i.u_i)/dtheta, u_i = sum_k dF_k.dG_i/dR_k,
#  which contains s''; ReLU gives jumps and zero bias gradient, ELU a kinked loss.
# Independent road: complex-step forces of a direct energy, finite differences in theta.
import copy, itertools
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

HA = pc['Hartree energy in eV'][0]; BOHR = pc['Bohr radius'][0]*1e10
RC, ETA, RS, ETAA, LAM, ZETA = 5.0, 0.5, 2.5, 0.02, 1.0, 2
PI, HC, BETA = np.pi, 1e-30, 1000.0
TANH = (np.tanh, lambda z: 1-np.tanh(z)**2, lambda z: -2*np.tanh(z)*(1-np.tanh(z)**2))
RELU = (lambda z: np.where(z.real > 0, z, 0*z), lambda z: 1.0*(z > 0), lambda z: 0*z)
ELU = (lambda z: np.where(z.real > 0, z, np.exp(z)-1),
       lambda z: np.where(z > 0, 1.0, np.exp(z)), lambda z: np.where(z > 0, 0.0, np.exp(z)))
SOFT = (lambda z: np.logaddexp(0, BETA*z)/BETA, lambda z: expit(BETA*z),
        lambda z: BETA*expit(BETA*z)*expit(-BETA*z))

def fc(r): return 0.5*(np.cos(PI*r/RC)+1) if r.real < RC else 0.0*r
def dfc(r): return -0.5*PI/RC*np.sin(PI*r/RC) if r < RC else 0.0

def desc_direct(R, Z):  # definition, plain loops, complex-safe
    N = len(R); G = np.zeros((N, 3), dtype=R.dtype)
    ln = lambda d: np.sqrt(d@d)
    for i in range(N):
        oth = [j for j in range(N) if j != i]
        for j in oth:
            r = ln(R[j]-R[i]); G[i, Z[j]] += np.exp(-ETA*(r-RS)**2)*fc(r)
        for j, k in itertools.combinations(oth, 2):
            p, q, s = ln(R[j]-R[i]), ln(R[k]-R[i]), ln(R[k]-R[j])
            c = (p*p+q*q-s*s)/(2*p*q)
            G[i, 2] += 2.0**(1-ZETA)*(1+LAM*c)**ZETA*np.exp(-ETAA*(p*p+q*q+s*s))*fc(p)*fc(q)*fc(s)
    return G

def desc_grad(R, Z, cell=(0, 0, 0)):  # neighbour lists with images, analytic gradients
    N = len(R); G = np.zeros((N, 3)); dG = np.zeros((N, 3, N, 3))
    nn = [int(np.ceil(RC/L))+1 if L else 0 for L in cell]
    S = np.array(list(itertools.product(*[range(-n, n+1) for n in nn])))*np.array(cell, float)
    h = lambda r: np.exp(-ETAA*r*r)*fc(r)
    dh = lambda r: np.exp(-ETAA*r*r)*(dfc(r)-2*ETAA*r*fc(r))
    for i in range(N):
        d = R[None]+S[:, None]-R[i]; r = np.linalg.norm(d, axis=2)
        nb = [(j, d[s, j], r[s, j]) for s, j in zip(*np.where((r < RC) & (r > 1e-9)))]
        for j, x, p in nb:
            e = np.exp(-ETA*(p-RS)**2); G[i, Z[j]] += e*fc(p)
            t = e*(dfc(p)-2*ETA*(p-RS)*fc(p))*x/p
            dG[i, Z[j], j] += t; dG[i, Z[j], i] -= t
        for (j, x, p), (k, y, q) in itertools.combinations(nb, 2):
            w = y-x; s = np.sqrt(w@w)
            if s >= RC: continue
            c = x@y/(p*q); A = 2.0**(1-ZETA)*(1+LAM*c)**ZETA
            dA = 2.0**(1-ZETA)*ZETA*LAM*(1+LAM*c)**(ZETA-1)
            hp, hq, hs = h(p), h(q), h(s); G[i, 2] += A*hp*hq*hs
            tw = A*hp*hq*dh(s)*w/s
            tj = dA*hp*hq*hs*(y/q-c*x/p)/p+A*dh(p)*hq*hs*x/p-tw
            tk = dA*hp*hq*hs*(x/p-c*y/q)/q+A*hp*dh(q)*hs*y/q+tw
            dG[i, 2, j] += tj; dG[i, 2, k] += tk; dG[i, 2, i] -= tj+tk
    return G, dG

def eps(net, a, act):
    for W, b in zip(net['W'], net['b']): a = act[0](W@a+b)
    return net['v']@a+net['c'][0]
def in_grad(net, a, act):
    J = np.eye(len(a))
    for W, b in zip(net['W'], net['b']):
        z = W@a+b; J = act[1](z)[:, None]*(W@J); a = act[0](z)
    return net['v']@J
def params(net): return net['W']+net['b']+[net['v'], net['c']]
def adjoint(net, a, t, act, wa, wt):  # gradient of wa*eps + wt*(g.t) in all parameters
    st = []
    for W, b in zip(net['W'], net['b']):
        z, zd = W@a+b, W@t; st.append((a, t, z, zd)); a, t = act[0](z), act[1](z)*zd
    vb = wa*a+wt*t; ab, tb = wa*net['v'], wt*net['v']; Wb, bb = [], []
    for W, (a, t, z, zd) in zip(net['W'][::-1], st[::-1]):
        zb = ab*act[1](z)+tb*act[2](z)*zd; zdb = tb*act[1](z)
        Wb.insert(0, np.outer(zb, a)+np.outer(zdb, t)); bb.insert(0, zb)
        ab, tb = W.T@zb, W.T@zdb
    return Wb+bb+[vb, np.array([float(wa)])]
def e_sum(G, Z, nets, act): return sum(eps(nets[s], g, act) for g, s in zip(G, Z))
def e_def(R, Z, nets, act=TANH): return e_sum(desc_direct(R, Z), Z, nets, act)
def f_chain(G, dG, Z, nets, act):
    return -np.einsum('im,imkx->kx', [in_grad(nets[s], g, act) for g, s in zip(G, Z)], dG)
def ef(R, Z, nets, cell=(0, 0, 0)):
    G, dG = desc_grad(R, Z, cell); return e_sum(G, Z, nets, TANH), f_chain(G, dG, Z, nets, TANH)
def cstep(R, Z):
    return [desc_direct(R+1j*HC*e.reshape(R.shape), Z) for e in np.eye(R.size)]
def f_def(Gc, Z, nets, act):
    return -np.array([e_sum(g, Z, nets, act).imag/HC for g in Gc]).reshape(-1, 3)
def l_def(Gc, Z, nets, act, ref): return 0.5*np.sum((f_def(Gc, Z, nets, act)-ref)**2)
def grad_formula(G, dG, Z, nets, act, ref, wa=0.0, wt=-1.0):
    u = np.einsum('kx,imkx->im', f_chain(G, dG, Z, nets, act)-ref, dG)
    out = [[np.zeros_like(p) for p in params(n)] for n in nets]
    for g, t, s in zip(G, u, Z):
        for o, x in zip(out[s], adjoint(nets[s], g, t, act, wa, wt)): o += x
    return out, u
def grad_fd(fun, nets, h=1e-6):
    out = [[np.zeros_like(p) for p in params(n)] for n in nets]
    for n, on in zip(nets, out):
        for p, o in zip(params(n), on):
            for ix in np.ndindex(p.shape):
                x = p[ix]; p[ix] = x+h; a = fun(); p[ix] = x-h; b = fun(); p[ix] = x
                o[ix] = (a-b)/(2*h)
    return out
flat = lambda g: np.concatenate([p.ravel() for n in g for p in n])
mx = lambda a: np.max(np.abs(a))
fm = lambda a: '['+' '.join(f'{x+0.0:.5f}' for x in np.ravel(a))+']'

rng = np.random.default_rng(7)
deep = [{'W': [0.4*rng.normal(size=(5, 3)), 0.6*rng.normal(size=(4, 5))],
         'b': [0.3*rng.normal(size=5), 0.3*rng.normal(size=4)],
         'v': rng.normal(size=4), 'c': rng.normal(size=1)} for _ in range(2)]
nets = [{'W': [np.array([[1, -1, 2], [.5, 1.5, -1]])], 'b': [np.array([.2, -.5])],
         'v': np.array([-1., -2.]), 'c': np.array([-.5])},
        {'W': [np.array([[1, .5, -2], [-.5, 1, 3]])], 'b': [np.array([-.5, .4])],
         'v': np.array([-1.5, 1.]), 'c': np.array([-1.])}]
R6 = 2.3*np.array([[0, 0, 0], [1, 0, 0], [0, 1, 0], [0, 0, 1], [1, 1, 0], [2, 1, 1.]])
R6 = R6+rng.uniform(-.3, .3, (6, 3)); Z6 = np.array([0, 1, 0, 1, 0, 1])
R3 = np.array([[0, 0, 0], [2.5, 0, 0], [1, 2.2, 0]]); Z3 = np.array([0, 0, 1])
ref3 = np.array([[.4, .3, 0], [-.4, .2, 0], [0, -.5, 0]])

# forces
G6, dG6 = desc_grad(R6, Z6); Gc6 = cstep(R6, Z6); E6, F6 = ef(R6, Z6, deep)
assert mx(G6-desc_direct(R6, Z6)) < 1e-12 and mx(F6-f_def(Gc6, Z6, deep, TANH)) < 1e-11
own = np.array([-in_grad(deep[Z6[k]], G6[k], TANH)@dG6[k, :, k] for k in range(6)])
assert mx(own-F6) > 1e-3
Fd = f_def(Gc6, Z6, deep, TANH)
assert mx(Fd.sum(0)) < 1e-11 and mx(np.cross(R6, Fd).sum(0)) < 1e-10
def f0(x2, x3):
    R = np.array([[0, 0, 0], [3.5, 0, 0], [x2, 0, 0], [x3, 0, 0]]); Z = [0]*4
    return f_def(cstep(R, Z), Z, nets, TANH)[0, 0]
assert abs(f0(7.3, 10.5)-f0(7, 10.5)) > 1e-5 and abs(f0(7, 10.8)-f0(7, 10.5)) < 1e-13
# permutations
pm = rng.permutation(6); Ep, Fp = ef(R6[pm], Z6[pm], deep)
assert abs(Ep-E6) < 1e-12 and mx(Fp-F6[pm]) < 1e-12
like, unlike = [2, 1, 0, 3, 4, 5], [1, 0, 2, 3, 4, 5]
assert abs(e_def(R6[like], Z6, deep)-E6) < 1e-12 and abs(e_def(R6[unlike], Z6, deep)-E6) > 1e-4
Wc = 0.3*rng.normal(size=(4, 18)); conc = lambda R: np.tanh(Wc@desc_direct(R, Z6).ravel()).sum()
assert abs(conc(R6[like])-conc(R6)) > 1e-4
# extensivity
Z9 = np.r_[Z6, Z3]; far, near = np.r_[R6, R3-[0, 0, 5.5]], np.r_[R6, R3-[0, 0, 3.0]]
parts = E6+e_def(R3, Z3, deep)
assert abs(e_def(far, Z9, deep)-parts) < 1e-12 and abs(e_def(near, Z9, deep)-parts) > 1e-4
pool = lambda R, Z: eps(deep[0], desc_direct(R, Z).sum(0), TANH)
assert abs(pool(R6[like], Z6)-pool(R6, Z6)) < 1e-12
assert abs(pool(far, Z9)-pool(R6, Z6)-pool(R3, Z3)) > 1e-4
cell = np.array([3.2, 3.1, 3.3]); Rb = np.array([[.1, 0, .05], [1.75, 1.5, 1.7]]); Zb = [0, 1]
Eb, Fb = ef(Rb, Zb, deep, cell)
Rs = np.concatenate([Rb+cell*[a, b, 0] for a in range(2) for b in range(2)])
Es, Fs = ef(Rs, Zb*4, deep, cell*[2, 2, 1])
assert abs(Es-4*Eb) < 1e-11 and mx(Fs-np.tile(Fb, (4, 1))) < 1e-11 and mx(Fb) > 1e-5
for e in np.eye(6)[:3]:
    d = 1e-5*e.reshape(2, 3)
    assert abs((ef(Rb-d, Zb, deep, cell)[0]-ef(Rb+d, Zb, deep, cell)[0])/2e-5-e@Fb.ravel()) < 1e-7
chain = lambda n: e_def(np.array([[2.0*i, 0, 0] for i in range(n)]), [i % 2 for i in range(n)], nets)
ecell = ef(np.array([[0., 0, 0], [2, 0, 0]]), [0, 1], nets, (4, 0, 0))[0]
E12, E14 = chain(12), chain(14)
assert abs(E14-E12-ecell) < 1e-11 and abs(chain(4)-chain(2)-ecell) > 1e-4
# parameter gradients, two hidden layers
ref6 = 0.5*rng.normal(size=(6, 3)); drop = lambda a: (a[0], a[1], RELU[2])
for act in (TANH, ELU, RELU):
    fd = grad_fd(lambda: l_def(Gc6, Z6, deep, act, ref6), deep)
    assert mx(flat(grad_formula(G6, dG6, Z6, deep, act, ref6)[0])-flat(fd)) < 1e-7
    if act is RELU:
        assert max(mx(n[l]) for n in fd for l in (2, 3)) < 1e-9 and mx(flat(fd)) > 1e-4
    if act is TANH:
        assert mx(flat(grad_formula(G6, dG6, Z6, deep, drop(act), ref6)[0])-flat(fd)) > 1e-4
fdE = grad_fd(lambda: e_sum(G6, Z6, deep, TANH), deep)
assert mx(flat(grad_formula(G6, dG6, Z6, deep, drop(TANH), ref6, 1.0, 0.0)[0])-flat(fdE)) < 1e-7

# worked example
G, dG = desc_grad(R3, Z3); Gc = cstep(R3, Z3); E, F = ef(R3, Z3, nets)
assert mx(F-f_def(Gc, Z3, nets, TANH)) < 1e-12
gr, u = grad_formula(G, dG, Z3, nets, TANH, ref3)
fd3 = grad_fd(lambda: l_def(Gc, Z3, nets, TANH, ref3), nets)
assert mx(flat(gr)-flat(fd3)) < 1e-7
print(f'rc={RC} A, eta={ETA} A^-2, rs={RS} A, eta_a={ETAA} A^-2, lambda={LAM}, zeta={ZETA}')
for s, n in zip('AB', nets):
    print(f'W_{s} (rows, dimensionless)', fm(n['W'][0]))
    print(f'b_{s}', fm(n['b'][0]), f'v_{s} (eV)', fm(n['v']), f'c_{s} (eV)', fm(n['c']))
print('x,y of A1,A2,B3 (A), z=0:', fm(R3[:, :2]))
rr = [np.linalg.norm(R3[a]-R3[b]) for a, b in ((0, 1), (0, 2), (1, 2))]
print('r12,r13,r23 (A)', fm(rr), 'fc', fm([fc(r) for r in rr]))
un = lambda x: x/np.linalg.norm(x)
print('cos theta at 1,2,3', fm([un(R3[(i+1) % 3]-R3[i])@un(R3[(i+2) % 3]-R3[i]) for i in range(3)]))
print(f'h12*h13*h23 = {np.prod([np.exp(-ETAA*r*r)*fc(r) for r in rr]):.5f}')
for i in range(3):
    n = nets[Z3[i]]; z = n['W'][0]@G[i]+n['b'][0]; g = in_grad(n, G[i], TANH)
    print(f'atom {i+1}: G', fm(G[i]), 'z', fm(z), 'tanh', fm(np.tanh(z)))
    print(f"  s' {fm(TANH[1](z))} s'' {fm(TANH[2](z))} eps {eps(n, G[i], TANH):.5f} eV")
    print('  g (eV)', fm(g), 'dG/dy3 (1/A)', fm(dG[i, :, 2, 1]))
    print(f'  share of F3y {-g@dG[i, :, 2, 1]:.5f} eV/A; u (eV/A^2)', fm(u[i]))
print(f'E = {E:.5f} eV = {E/HA:.6f} hartree')
print('Fx,Fy of atoms 1,2,3 (eV/A)', fm(F[:, :2]))
print(f'F3y = {F[2, 1]:.5f} eV/A = {F[2, 1]*BOHR/HA:.6f} hartree/bohr')
print('reference Fx,Fy (eV/A)', fm(ref3[:, :2]))
print('F-Fref (eV/A)', fm((F-ref3)[:, :2]))
print(f'L = {0.5*np.sum((F-ref3)**2):.5f} eV^2/A^2')
B = nets[1]; w, v = B['W'][0][0], B['v'][0]; z1 = w@G[2]+B['b'][0][0]; zd = w@u[2]
t1, t2 = -v*TANH[1](z1)*u[2, 0], -v*TANH[2](z1)*zd*G[2, 0]
assert abs(t1+t2-fd3[1][0][0, 0]) < 1e-7 and abs(-v*TANH[2](z1)*zd-fd3[1][1][0]) < 1e-7
print(f'B neuron 1: zdot = {zd:.5f} eV/A^2')
print(f'dL/db: formula {gr[1][1][0]:.6f}, finite diff {fd3[1][1][0]:.6f} eV^2/A^2')
print(f"dL/dW11: s' term {t1:.6f} + s'' term {t2:.6f} = {t1+t2:.6f} eV^2/A^2")
print(f'dL/dW11 finite diff {fd3[1][0][0, 0]:.6f} eV^2/A^2')

# kink of B neuron 1, reached through the bias
bs = -w@G[2]
def wb(b):
    n = copy.deepcopy(nets); n[1]['b'][0][0] = b; return n
Lb = lambda b, act: l_def(Gc, Z3, wb(b), act, ref3)
p = -v*np.einsum('m,mkx->kx', w, dG[2]); dFm = f_chain(G, dG, Z3, wb(bs-1e-9), RELU)-ref3
jump = np.sum(dFm*p)+0.5*np.sum(p*p); Lm, Lp = Lb(bs-1e-9, RELU), Lb(bs+1e-9, RELU)
assert abs(Lp-Lm-jump) < 1e-11 and abs(jump) > 1e-4
assert abs(Lb(bs+0.05, RELU)-Lp) < 1e-12 and abs(Lb(bs-0.05, RELU)-Lm) < 1e-12
integ = quad(lambda b: grad_formula(G, dG, Z3, wb(b), SOFT, ref3)[0][1][1][0],
             bs-0.05, bs+0.05, points=[bs], limit=200)[0]
assert abs(integ-jump) < 1e-6
print(f'kink bias b* = {bs:.5f}; p x,y (eV/A)', fm(p[:, :2]))
print(f'ReLU dF.p = {np.sum(dFm*p):.5f}, |p|^2/2 = {0.5*np.sum(p*p):.5f} eV^2/A^2')
print(f'ReLU L below {Lm:.5f}, above {Lp:.5f}, predicted jump {jump:.5f} eV^2/A^2')
print(f'softplus beta={BETA:.0f}: integral of dL/db over b*+-0.05 = {integ:.5f} eV^2/A^2')
side = lambda act, h: (-3*Lb(bs, act)+4*Lb(bs+h, act)-Lb(bs+2*h, act))/(2*h)
sl, sr = side(ELU, -1e-4), side(ELU, 1e-4)
zdE = w@grad_formula(G, dG, Z3, wb(bs), ELU, ref3)[1][2]
assert abs(Lb(bs+1e-9, ELU)-Lb(bs-1e-9, ELU)) < 1e-7
assert abs(sr-sl-v*zdE) < 1e-6 and abs(v*zdE) > 1e-4
tl, tr = side(TANH, -1e-4), side(TANH, 1e-4)
assert abs(tl-tr) < 1e-6
print(f'ELU L(b*) = {Lb(bs, ELU):.5f} eV^2/A^2, zdot = {zdE:.5f} eV/A^2')
print(f'ELU slopes left {sl:.5f}, right {sr+0.0:.5f}, v*zdot {v*zdE:.5f} eV^2/A^2')
print(f'tanh one-sided slopes at b*: difference {abs(tl-tr):.1e} eV^2/A^2')
# the same kink reached by moving atom B
Ry = lambda y: np.r_[R3[:2], [[1.0, y, 0.0]]]
ys = brentq(lambda y: w@desc_direct(Ry(y), Z3)[2]+B['b'][0][0], 2.2, 4.0, xtol=1e-14)
Fa, Fi = [f_def(cstep(Ry(ys+d), Z3), Z3, nets, RELU) for d in (-1e-8, 1e-8)]
py = -v*np.einsum('m,mkx->kx', w, desc_grad(Ry(ys), Z3)[1][2])
assert abs(e_def(Ry(ys-1e-8), Z3, nets, RELU)-e_def(Ry(ys+1e-8), Z3, nets, RELU)) < 1e-6
assert mx(Fa-Fi-py) < 1e-6 and mx(py) > 1e-3
print(f'ReLU kink at y3 = {ys:.5f} A: F3y below {Fa[2, 1]:.5f}, above {Fi[2, 1]:.5f} eV/A')
print(f'  predicted below minus above {py[2, 1]:.5f} eV/A')
# cosine cutoff: force and loss gradient continuous, Hessian jumps
dim = lambda r: np.array([[0., 0, 0], [r, 0, 0]])
fx = lambda r: f_def(cstep(dim(r), [0, 0]), [0, 0], nets, TANH)[1, 0]
hin, hout = (fx(RC-2e-5)-fx(RC-1e-5))/1e-5, (fx(RC+1e-5)-fx(RC+2e-5))/1e-5
g0 = in_grad(nets[0], np.zeros(3), TANH)[0]
hj = 2*g0*np.exp(-ETA*(RC-RS)**2)*PI**2/(2*RC**2)
assert abs(fx(RC-1e-7)-fx(RC+1e-7)) < 1e-7
assert abs((hin-hout)/hj-1) < 1e-3  # stencil centre lies 1.5e-5 A inside rc
refd = np.array([[.3, 0, 0], [-.3, 0, 0]])
gc = [flat(grad_formula(*desc_grad(dim(RC+d), [0, 0]), [0, 0], nets, TANH, refd)[0])
      for d in (-1e-6, 1e-6)]
assert mx(gc[0]-gc[1]) < 1e-6
print(f"A2 dimer: g1(0) = {g0:.5f} eV; E'' jump formula {hj:.5f}, numeric {hin-hout:.5f} eV/A^2")
print(f'AB chain, spacing 2.0 A: e_cell {ecell:.5f} eV, E12 {E12:.5f} eV, E14 {E14:.5f} eV')
print(f'  E14-E12 {E14-E12:.5f} eV, boundary term E12-6e_cell {E12-6*ecell:.5f} eV')
print('every check passed')
```

Printed output:

```
rc=5.0 A, eta=0.5 A^-2, rs=2.5 A, eta_a=0.02 A^-2, lambda=1.0, zeta=2
W_A (rows, dimensionless) [1.00000 -1.00000 2.00000 0.50000 1.50000 -1.00000]
b_A [0.20000 -0.50000] v_A (eV) [-1.00000 -2.00000] c_A (eV) [-0.50000]
W_B (rows, dimensionless) [1.00000 0.50000 -2.00000 -0.50000 1.00000 3.00000]
b_B [-0.50000 0.40000] v_B (eV) [-1.50000 1.00000] c_B (eV) [-1.00000]
x,y of A1,A2,B3 (A), z=0: [0.00000 0.00000 2.50000 0.00000 1.00000 2.20000]
r12,r13,r23 (A) [2.50000 2.41661 2.66271] fc [0.50000 0.52619 0.44897]
cos theta at 1,2,3 [0.41380 0.56334 0.51906]
h12*h13*h23 = 0.08049
atom 1: G [0.50000 0.52436 0.08044] z [0.33652 0.45610] tanh [0.32437 0.42690]
  s' [0.89478 0.81776] s'' [-0.58048 -0.69820] eps -1.67817 eV
  g (eV) [-1.71254 -1.55849 -0.15405] dG/dy3 (1/A) [0.00000 -0.24481 -0.12182]
  share of F3y -0.40030 eV/A; u (eV/A^2) [0.30709 0.32163 0.30798]
atom 2: G [0.50000 0.44307 0.09836] z [0.45365 0.31625] tanh [0.42489 0.30611]
  s' [0.81947 0.90630] s'' [-0.69637 -0.55485] eps -1.53711 eV
  g (eV) [-1.72576 -1.89942 0.17366] dG/dy3 (1/A) [0.00000 -0.31438 -0.14926]
  share of F3y -0.57122 eV/A; u (eV/A^2) [0.30709 0.80535 0.30459]
atom 3: G [0.96743 0.00000 0.09287] z [0.28170 0.19488] tanh [0.27448 0.19245]
  s' [0.92466 0.96296] s'' [-0.50760 -0.37065] eps -1.21926 eV
  g (eV) [-1.86848 0.26947 5.66288] dG/dy3 (1/A) [-0.55919 0.00000 -0.08015]
  share of F3y -0.59093 eV/A; u (eV/A^2) [1.12697 0.00000 0.26711]
E = -4.43454 eV = -0.162966 hartree
Fx,Fy of atoms 1,2,3 (eV/A) [0.69401 0.59474 -1.08348 0.96771 0.38947 -1.56244]
F3y = -1.56244 eV/A = -0.030385 hartree/bohr
reference Fx,Fy (eV/A) [0.40000 0.30000 -0.40000 0.20000 0.00000 -0.50000]
F-Fref (eV/A) [0.29401 0.29474 -0.68348 0.76771 0.38947 -1.06244]
L = 1.25515 eV^2/A^2
B neuron 1: zdot = 0.59276 eV/A^2
dL/db: formula -0.451322, finite diff -0.451322 eV^2/A^2
dL/dW11: s' term 1.563106 + s'' term -0.436623 = 1.126483 eV^2/A^2
dL/dW11 finite diff 1.126483 eV^2/A^2
kink bias b* = -0.78170; p x,y (eV/A) [-0.23398 0.24516 0.10463 0.35316 0.12935 -0.59832]
ReLU dF.p = 0.36232, |p|^2/2 = 0.31262 eV^2/A^2
ReLU L below 1.10676, above 1.78170, predicted jump 0.67494 eV^2/A^2
softplus beta=1000: integral of dL/db over b*+-0.05 = 0.67494 eV^2/A^2
ELU L(b*) = 1.78170 eV^2/A^2, zdot = 0.65837 eV/A^2
ELU slopes left 0.98755, right 0.00000, v*zdot -0.98755 eV^2/A^2
tanh one-sided slopes at b*: difference 1.8e-11 eV^2/A^2
ReLU kink at y3 = 2.73591 A: F3y below -2.51943, above -1.63153 eV/A
  predicted below minus above -0.88790 eV/A
A2 dimer: g1(0) = -1.74749 eV; E'' jump formula -0.03031, numeric -0.03031 eV/A^2
AB chain, spacing 2.0 A: e_cell -3.03316 eV, E12 -16.98971 eV, E14 -20.02287 eV
  E14-E12 -3.03316 eV, boundary term E12-6e_cell 1.20924 eV
every check passed
```
